# Spiral growth around a hollow core: involute step and arm spacing: verification in Python

```python
"""
Result under test: a growth step that ends perpendicularly on a hollow core
of radius R rotates, for R >> r*, as the involute of the core circle, and
  spacing = 2 pi R [1 + 2^(1/3) a (r*/R)^(2/3) + O((r*/R)^(4/3))], Ai'(-a)=0.
Symbols: v = v0 (1 - r* kappa) normal step speed; r* critical radius;
kappa curvature (positive if convex toward the advance); omega angular speed;
P = v0/omega, so that the far spacing of successive turns is 2 pi P;
p = position . tangent; Q = -(position . left normal); s = arc length.
Numerical work uses r* = 1 and v0 = 1 unless a unit is named.
"""
import numpy as np
from math import sin, cos, pi, sqrt, log, tanh
from scipy import constants as const
from scipy.integrate import solve_ivp
from scipy.optimize import brentq, minimize_scalar
from scipy.special import airy, ai_zeros

a = -ai_zeros(1)[1][0]
coef = 2 ** (1 / 3) * a


# ---------- geometry of the involute (unit core radius) ----------
def involute(phi, turn=0.0):
    """Point of the involute after clockwise rotation by the angle turn."""
    x = cos(phi) + phi * sin(phi)
    y = sin(phi) - phi * cos(phi)
    return np.array([x * cos(turn) + y * sin(turn),
                     -x * sin(turn) + y * cos(turn)])


def distance_to_rotated(phi0, turn):
    point = involute(phi0)
    res = minimize_scalar(
        lambda f: np.linalg.norm(involute(f, turn) - point),
        bounds=(phi0 + turn - 0.8, phi0 + turn + 0.8), method="bounded",
        options={"xatol": 1e-9})
    return res.fun


for phi0 in (1.0, 2.0, 5.0):
    for turn in (0.3, 1.0, 2 * pi):
        assert abs(distance_to_rotated(phi0, turn) - turn) < 1e-6
normal_gap = distance_to_rotated(2.0, 2 * pi)

ray_radii = [1.0]
for k in (1, 2, 3):
    phi_k = brentq(lambda f: f - np.arctan(f) - 2 * pi * k, 1, 40)
    ray_radii.append(float(np.linalg.norm(involute(phi_k))))
involute_gaps = np.diff(ray_radii)
assert abs(involute_gaps[2] / (2 * pi) - 1) < 0.005


# ---------- full steady spiral, integrated inward from afar ----------
def spiral(P, Q_start, method, rtol, atol, dense=False):
    def rhs(s, z):
        x, y, psi = z
        c, d = cos(psi), sin(psi)
        return [c, d, 1 - (x * c + y * d) / P]

    def perpendicular(s, z):
        return z[0] * sin(z[2]) - z[1] * cos(z[2])
    perpendicular.terminal = True
    length = 1.2 * Q_start ** 2 / (2 * P) + 10 * (2 * P) ** (1 / 3)
    start = [P * (1 - 1 / Q_start), -Q_start, 0.0]
    sol = solve_ivp(rhs, (0, -length), start, method=method, rtol=rtol,
                    atol=atol, events=perpendicular, dense_output=dense)
    assert sol.status == 1, "spiral did not reach a perpendicular end"
    return sol


def inner_spiral(P, dense=False):
    Q_start = sqrt(2 * P * 15 * (2 * P) ** (1 / 3))
    return spiral(P, Q_start, "DOP853", 1e-12, 1e-9, dense)


def core_radius(P):
    x, y, psi = inner_spiral(P).y_events[0][0]
    return float(np.hypot(x, y))


def find_P(R):
    return brentq(lambda P: core_radius(P) - R, R,
                  R + 3 * (2 * R) ** (1 / 3), xtol=1e-10, rtol=1e-14)


table = []
for R in (10.0, 100.0, 1e3, 1e4, 1e5):
    P = find_P(R)
    first = 1 + coef * R ** (-2 / 3)
    table.append((R, P / R, first, (P / R - first) * R ** (4 / 3)))
    assert abs(P / R - first) < 3 * R ** (-4 / 3)
rem3 = table[2][1] - table[2][2]
rem4 = table[3][1] - table[3][2]
order = log(rem3 / rem4) / log(10)
assert abs(order - 4 / 3) < 0.03

# curvature inside the wall layer against the Airy solution
P_big = 1e5
ell = (2 * P_big) ** (1 / 3)
sol = inner_spiral(P_big, dense=True)
s_wall = sol.t_events[0][0]
layer = []
for sigma in (0.0, 1.0, 2.0, 4.0):
    x, y, psi = sol.sol(s_wall + sigma * ell)
    exact = 1 - (x * cos(psi) + y * sin(psi)) / P_big
    Ai, Aip = airy(sigma - a)[:2]
    Q = -2 * P_big / ell * Aip / Ai
    approx = (ell * (a - sigma) + Q ** 2 / (2 * P_big)) / P_big
    assert abs(approx / exact - 1) < 0.01
    layer.append((sigma, exact, approx))


# ---------- time-dependent step, theta(r, t), initially straight ----------
def rotate_in_time(R, width, duration, sink_length=None):
    h = 0.25
    r = R + h * np.arange(int(width / h) + 1)
    drive = np.ones_like(r)
    if sink_length is not None:
        drive = 1 - np.exp(-(r - R) / sink_length)
    dt = 0.4 * h * h
    ext = np.zeros(len(r) + 2)
    for _ in range(int(duration / dt)):
        ext[0] = ext[2]                       # perpendicular at the wall
        ext[-1] = 2 * ext[-2] - ext[-3]       # free outflow
        slope = (ext[2:] - ext[:-2]) / (2 * h)
        bend = (ext[2:] - 2 * ext[1:-1] + ext[:-2]) / (h * h)
        g2 = 1 + (r * slope) ** 2
        rate = (drive * np.sqrt(g2) + slope + (slope + r * bend) / g2) / r
        ext[1:-1] += dt * rate
    near = rate[r < R + 30]
    assert np.ptp(near) / near.mean() < 0.01, "rotation is not yet rigid"
    return float(rate[0]), float(np.max(drive / r))


# ---------- worked example: SiC micropipe, rough typical values ----------
T = 2500.0           # K
gamma = 1.0          # J/m^2, side surface of the step
volume = 0.021       # nm^3 per Si-C pair
sat = 0.1            # supersaturation
R_nm = 500.0         # core radius
h_nm, arms = 1.0, 15
b_nm = arms * h_nm   # Burgers vector
v0_um = 20.0         # um/s, straight-step speed
xs_nm = 20.0         # surface diffusion length
G_shear = 170e9      # Pa
eV = const.e
kT = const.k * T / eV
dmu = kT * log(1 + sat)
gamma_eV = gamma / eV * 1e-18
rstar = gamma_eV * volume / dmu
ratio = R_nm / rstar
P_ex = find_P(ratio)
P_nm = P_ex * rstar
first_ex = 1 + coef * ratio ** (-2 / 3)
assert abs(P_ex / ratio - first_ex) < 3 * ratio ** (-4 / 3)
omega = v0_um * 1e3 / P_nm
growth_nm_s = b_nm * omega / (2 * pi)
wall_bend_nm = rstar / (1 - ratio / P_ex)

# radial gaps of the full spiral over several turns
sol = spiral(P_ex, 25 * P_ex, "Radau", 1e-8, 1e-6, dense=True)
s = np.linspace(sol.t_events[0][0], 0, 40000)
x, y, psi = sol.sol(s)
angle = np.unwrap(np.arctan2(y, x))
radii = np.interp(angle[0] + 2 * pi * np.arange(4), angle, np.hypot(x, y))
full_gaps = np.diff(radii) * rstar
assert abs(full_gaps[2] / (2 * pi * P_nm) - 1) < 0.005

rate_time, _ = rotate_in_time(ratio, 40, 400)
assert abs(rate_time * P_ex - 1) < 2e-3

# sizes of neglected effects
neighbour = 2 * pi * P_nm / arms
overlap = 1 - tanh(neighbour / (2 * xs_nm))
R_frank = G_shear * (b_nm * 1e-9) ** 2 / (8 * pi ** 2 * gamma) * 1e9
strain_eV = (G_shear * b_nm ** 2 / (8 * pi ** 2 * R_nm ** 2)
             * volume * 1e-27 / eV)
rstar_lin = gamma_eV * volume / (kT * sat)
shift_lin = coef * ((rstar_lin / R_nm) ** (2 / 3)
                    - (rstar / R_nm) ** (2 / 3))
directions = (np.arange(120000) + 0.5) * 2 * pi / 120000
normals = np.arange(6) * pi / 3
travel = np.max(np.cos(directions[:, None] - normals), axis=1)
hex_gap = 2 * pi * travel.mean()
assert abs(hex_gap - 6) < 1e-6
rate_sink, rate_bound = rotate_in_time(ratio, 60, 800, xs_nm / rstar)
assert rate_sink < rate_bound * 1.001
assert rate_sink < rate_time

print(f"a, with Ai'(-a)=0: {a:.5f}; coefficient 2^(1/3) a: {coef:.4f}")
print(f"Involute normal gap / R: {normal_gap:.5f}; 2 pi = {2*pi:.5f}")
print("Involute radial gaps / R, turns 1-3:",
      " ".join(f"{g:.4f}" for g in involute_gaps))
print("R/r*, spacing/(2 pi R) full, first-order formula, scaled remainder")
for R, full, first, rem in table:
    print(f"  {R:8.0f}  {full:.6f}  {first:.6f}  {rem:.3f}")
print(f"Order of remainder in r*/R (R/r* = 1e3 to 1e4): {order:.4f}")
print("Wall layer, P/r* = 1e5: s/l, kappa r* full, kappa r* Airy")
for sigma, exact, approx in layer:
    print(f"  {sigma:.0f}  {exact:.4e}  {approx:.4e}")
print("SiC micropipe example, rough inputs:")
print(f"  T = {T:.0f} K, side energy = {gamma:.1f} J/m^2")
print(f"  pair volume = {volume:.3f} nm^3, supersaturation = {sat:.2f}")
print(f"  R = {R_nm:.0f} nm, b = {b_nm:.0f} nm, steps = {arms}")
print(f"  v0 = {v0_um:.0f} um/s, diffusion length = {xs_nm:.0f} nm")
print(f"  shear modulus = {G_shear/1e9:.0f} GPa")
print(f"kT = {kT:.4f} eV; driving force = {dmu:.5f} eV per pair")
print(f"side energy = {gamma_eV:.4f} eV/nm^2")
print(f"r* = {rstar:.3f} nm; R/r* = {ratio:.2f}")
print(f"2 pi R = {2*pi*R_nm:.1f} nm")
print(f"First-order spacing = {2*pi*R_nm*first_ex:.1f} nm")
print(f"Full spacing 2 pi P = {2*pi*P_nm:.1f} nm = "
      f"{2*pi*P_nm/1e3:.3f} um; P = {P_nm:.1f} nm")
print(f"Excess over 2 pi R: full {100*(P_ex/ratio-1):.2f} %, "
      f"first order {100*(first_ex-1):.2f} %")
print("Full spiral radial gaps, turns 1-3 (nm):",
      " ".join(f"{g:.1f}" for g in full_gaps))
print(f"Layer length l = {(2*P_nm*rstar**2)**(1/3):.1f} nm; "
      f"curvature radius at wall = {wall_bend_nm:.1f} nm")
print(f"Neighbouring-step distance far from core = {neighbour:.1f} nm")
print(f"omega = {omega:.2f} rad/s; v0/R = {v0_um*1e3/R_nm:.2f} rad/s")
print(f"Growth rate = {growth_nm_s:.1f} nm/s = "
      f"{growth_nm_s*3600/1e6:.3f} mm/h")
print(f"Time-dependent run: omega P/v0 = {rate_time*P_ex:.5f}")
print("Neglected effects:")
print(f"  speed loss by diffusion overlap far from core = {100*overlap:.3f} %")
print(f"  Frank core radius at zero supersaturation = {R_frank:.0f} nm")
print(f"  strain energy at wall = {strain_eV:.2e} eV per pair = "
      f"{100*strain_eV/dmu:.2f} % of driving force")
print(f"  linearized Gibbs-Thomson: spacing shift = "
      f"{100*shift_lin:.2f} % of 2 pi R")
print(f"  hexagonal limit: spacing = {hex_gap:.4f} R = "
      f"{hex_gap*R_nm:.0f} nm, {100*(hex_gap/(2*pi)-1):.2f} % "
      "from 2 pi R")
print(f"  wall at equilibrium adatom density, upper estimate: spacing rises by "
      f"{100*(rate_time/rate_sink-1):.1f} % to "
      f"{2*pi*rstar/rate_sink:.0f} nm")
print(f"  same without capillarity: spacing = "
      f"{2*pi*rstar/rate_bound:.0f} nm")
print("success")
```

Printed output:

```
a, with Ai'(-a)=0: 1.01879; coefficient 2^(1/3) a: 1.2836
Involute normal gap / R: 6.28319; 2 pi = 6.28319
Involute radial gaps / R, turns 1-3: 6.7897 6.3120 6.2941
R/r*, spacing/(2 pi R) full, first-order formula, scaled remainder
        10  1.326529  1.276543  1.077
       100  1.061742  1.059579  1.004
      1000  1.012935  1.012836  0.988
     10000  1.002770  1.002765  0.984
    100000  1.000596  1.000596  0.984
Order of remainder in r*/R (R/r* = 1e3 to 1e4): 1.3348
Wall layer, P/r* = 1e5: s/l, kappa r* full, kappa r* Airy
  0  5.9589e-04  5.9579e-04
  1  3.1335e-04  3.1330e-04
  2  2.2552e-04  2.2548e-04
  4  1.5643e-04  1.5641e-04
SiC micropipe example, rough inputs:
  T = 2500 K, side energy = 1.0 J/m^2
  pair volume = 0.021 nm^3, supersaturation = 0.10
  R = 500 nm, b = 15 nm, steps = 15
  v0 = 20 um/s, diffusion length = 20 nm
  shear modulus = 170 GPa
kT = 0.2154 eV; driving force = 0.02053 eV per pair
side energy = 6.2415 eV/nm^2
r* = 6.383 nm; R/r* = 78.33
2 pi R = 3141.6 nm
First-order spacing = 3361.9 nm
Full spacing 2 pi P = 3371.3 nm = 3.371 um; P = 536.6 nm
Excess over 2 pi R: full 7.31 %, first order 7.01 %
Full spiral radial gaps, turns 1-3 (nm): 3651.0 3383.1 3374.9
Layer length l = 35.2 nm; curvature radius at wall = 93.7 nm
Neighbouring-step distance far from core = 224.8 nm
omega = 37.27 rad/s; v0/R = 40.00 rad/s
Growth rate = 89.0 nm/s = 0.320 mm/h
Time-dependent run: omega P/v0 = 1.00001
Neglected effects:
  speed loss by diffusion overlap far from core = 0.003 %
  Frank core radius at zero supersaturation = 484 nm
  strain energy at wall = 2.54e-04 eV per pair = 1.24 % of driving force
  linearized Gibbs-Thomson: spacing shift = -0.22 % of 2 pi R
  hexagonal limit: spacing = 6.0000 R = 3000 nm, -4.51 % from 2 pi R
  wall at equilibrium adatom density, upper estimate: spacing rises by 16.1 % to 3915 nm
  same without capillarity: spacing = 3692 nm
success
```
